Silicon Interstitials Ejected by Strain-Free Oxide Precipitation

**Problem**

Oxygen dissolved in a silicon crystal sits between lattice atoms. During a long anneal it collects into particles of silicon dioxide. One SiO2 unit in the oxide occupies 45.5 Å³, and one atom of the silicon lattice occupies 20 Å³. The oxide makes room for itself by pushing silicon atoms off their sites, and these leave as self-interstitials.

How many interstitials are ejected per precipitated oxygen atom if the oxide ends up free of strain? Under what conditions does a real anneal come close to that number?

Write Ω_ox = 45.5 Å³ and Ω_Si = 20 Å³, and let γ be the number of ejected interstitials per oxygen atom. The oxide is taken to be stoichiometric. Dissolved oxygen occupies no lattice site. It does dilate the lattice around it, but this leaves the number of sites to be counted unchanged. At first no vacancies take part. Energies are in eV, pressures in GPa and wafer quantities in cm.

**A tempting solution**

A strain-free SiO2 unit needs a cavity of 45.5 Å³. The number of lattice sites in that volume is

Ω_ox/Ω_Si = 45.5/20 = 2.275.

The atoms on these sites must go, so 2.275 interstitials are ejected per SiO2 unit. Each unit holds two oxygen atoms, which gives

γ_wrong = 2.275/2 ≈ 1.14.

**Where it fails**

The site count is right, and so is the division by two. The fault is the phrase "must go". The oxide contains silicon, and that silicon comes from the same lattice sites. One of the 2.275 atoms stays in the cavity as part of the SiO2 unit.

A limiting case exposes the error. Suppose an SiO2 unit were no larger than a silicon atom, Ω_ox = Ω_Si. Each unit would then fit on the site of the atom it consumes, and nothing would need to leave. The tempting formula Ω_ox/(2Ω_Si) still gives half an interstitial per oxygen.

**The correct count**

For each SiO2 unit, two oxygen atoms precipitate and 2γ silicon atoms are ejected. One more silicon atom is oxidized, so 1 + 2γ atoms leave their lattice sites:

2 O_i + (1 + 2γ) Si_lattice → SiO2 + 2γ Si_i.

Here O_i is dissolved oxygen and Si_i a self-interstitial. Silicon balances, since 1 + 2γ atoms appear on each side. The cavity opened per unit has the volume

Ω_h = (1 + 2γ) Ω_Si.

The oxide is strain-free when its natural volume equals that of the cavity:

(1 + 2γ) Ω_Si = Ω_ox.

Dividing by Ω_Si, subtracting 1 and halving gives

γ₀ = (Ω_ox/Ω_Si − 1)/2 = (2.275 − 1)/2 = 0.6375 ≈ 0.64.

This is 1.275 interstitials per SiO2 unit. The formula vanishes at Ω_ox = Ω_Si, as it should. For a smaller oxide unit it would be negative, meaning that interstitials are absorbed.

The same number follows from the volume of the whole crystal, compared with a crystal that holds no dissolved oxygen. Replacing one silicon atom by one SiO2 unit adds 45.5 − 20 = 25.5 Å³, or 12.75 Å³ per oxygen. In the strain-free case this extra volume appears where the ejected atoms rejoin the lattice, for instance at a surface. Each adds 20 Å³ there, so 12.75/20 = 0.6375 atoms are needed. The oxide then fits its cavity exactly, and the whole expansion is found at the sink. Compared with the crystal before the anneal, the net expansion is smaller, because the dilation around each dissolved oxygen atom disappears when the atom precipitates. Per atom that dilation is of the same order as 12.75 Å³.

The argument uses volumes and no shape. This was tested by counting atoms in a diamond lattice with 20 Å³ per atom. Cavities for 20 000 SiO2 units were placed at 40 random positions, one silicon atom per unit was retained, and the rest were counted as ejected. The mean was 0.6376 per oxygen for a sphere and 0.6374 for a flat spheroid with an axis ratio of 0.2.

**If vacancies help**

A vacancy absorbed by the precipitate supplies an empty site without ejecting an atom. Let γ_I be the interstitials ejected and γ_V the vacancies absorbed per oxygen. The cavity condition becomes

(1 + 2γ_I + 2γ_V) Ω_Si = Ω_ox,

so that γ_I + γ_V = 0.6375. The volumes fix the sum, and the supply of vacancies decides how it is shared.

**What strain does to the count**

The word "strain-free" is a condition, and it has a price. Ejecting an atom into a crystal already crowded with interstitials costs free energy. The precipitate may then do better to stay compressed and eject fewer atoms. The size of this effect follows from the elasticity of an oxide sphere in a large isotropic silicon matrix.

Let p be the pressure in the oxide and R the cavity radius. In the matrix the radial displacement that dies away at large distance is u = B/r². Its volume strain is

du/dr + 2u/r = −2B/r³ + 2B/r³ = 0,

so the matrix is sheared without being compressed. With shear modulus μ the radial stress is

σ_rr = 2μ du/dr = −4μB/r³.

At r = R it must equal −p. Since B/R³ = u(R)/R, this gives u(R)/R = p/(4μ). The cavity volume grows by three times this fraction, 3p/(4μ). The oxide, with bulk modulus K, shrinks by the fraction p/K. The two final volumes must agree:

Ω_ox (1 − p/K) = Ω_h (1 + 3p/(4μ)).

To first order in the misfit, Ω_h may be replaced by Ω_ox in the small term on the right. Then

p = M (Ω_ox − Ω_h)/Ω_ox, with 1/M = 1/K + 3/(4μ).

The rough values K = 37 GPa and μ = 66 GPa give

1/M = 0.0270 + 0.0114 = 0.0384 GPa⁻¹, M ≈ 26.0 GPa.

A radial finite-element solution gave the same modulus, 26.048 GPa against 26.048 GPa from the formula. It used a matrix of thirty cavity radii with a free outer surface, a matrix bulk modulus of 98 GPa and an oxide shear modulus of 31 GPa.

The pressure rises linearly with the misfit, so the elastic energy per SiO2 unit is half the final pressure times the misfit volume:

E_el = M (Ω_ox − Ω_h)²/(2Ω_ox).

Now let S be the interstitial concentration divided by its equilibrium value. For dilute interstitials, moving one atom from a stress-free lattice site into the interstitial population costs kT ln S. The part of the free energy per SiO2 unit that depends on γ is

F(γ) = M (Ω_ox − Ω_h)²/(2Ω_ox) + 2γ kT ln S.

Since dΩ_h/dγ = 2Ω_Si, the condition dF/dγ = 0 reads

−2Ω_Si M (Ω_ox − Ω_h)/Ω_ox + 2kT ln S = 0.

The combination M(Ω_ox − Ω_h)/Ω_ox is p, and therefore

p Ω_Si = kT ln S.

The work gained by opening one more site against the pressure balances the cost of releasing the atom. To find γ, subtract Ω_h = (1 + 2γ)Ω_Si from Ω_ox = (1 + 2γ₀)Ω_Si:

Ω_ox − Ω_h = 2Ω_Si (γ₀ − γ).

The pressure relation makes the left side equal to Ω_ox p/M, so

γ = γ₀ − Ω_ox p/(2Ω_Si M) = 0.6375 − 1.1375 p/M.

The value 0.64 thus belongs to S = 1. At 1050 °C, kT = 0.1140 eV. With 1 eV/Å³ = 160.2 GPa, a supersaturation of ten gives

p = 0.1140 × 2.303/20 eV/Å³ = 2.10 GPa,

γ = 0.6375 − 1.1375 × 2.10/26.05 ≈ 0.55.

**An anneal of a wafer**

Consider a Czochralski silicon wafer annealed so that its oxide precipitates and their defects can trap metal impurities, a process called internal gettering. The rough parameters are 16 h at 1050 °C, a thickness of 700 µm and 2×10¹⁰ precipitates per cm³. Dissolved oxygen falls from 7×10¹⁷ to 3×10¹⁷ cm⁻³, so 4×10¹⁷ cm⁻³ precipitates. Strain-free growth ejects

0.6375 × 4×10¹⁷ = 2.55×10¹⁷ interstitials per cm³.

Each precipitate holds 4×10¹⁷/(2 × 2×10¹⁰) = 10⁷ SiO2 units. Its volume is 4.55×10⁸ Å³, which is a sphere of radius 47.7 nm.

A generous rough value for the equilibrium interstitial concentration is 10¹³ cm⁻³. If all the ejected atoms stayed dissolved, S would be about 2.5×10⁴, far from the strain-free condition. They must reach sinks.

**Sinks at the wafer faces alone**

Suppose first that the two faces are the sole sinks and hold S = 1. Let x be the distance from the mid-plane, h = 0.035 cm the half-thickness and G the uniform rate of ejection per volume. In the steady state

D_I C_eq d²S/dx² = −G,

where D_I is the interstitial diffusion coefficient and C_eq the equilibrium concentration. Apart from a correlation factor of order one, which is neglected, D_I C_eq equals D_sd C_Si. Here D_sd is the interstitial part of the self-diffusion coefficient and C_Si = 1/Ω_Si = 5×10²² cm⁻³. Integrating twice, with zero slope at x = 0 and S = 1 at x = ±h, gives

S(x) = 1 + G (h² − x²)/(2 D_sd C_Si).

Oxygen precipitates at the mean rate 4×10¹⁷/(16 × 3600) = 6.94×10¹² cm⁻³ s⁻¹, and G is γ times this. With the rough value D_sd = 4×10⁻¹⁶ cm²/s, the mid-plane has

S = 1 + γ × 6.94×10¹² × 0.035²/(2 × 4×10⁻¹⁶ × 5×10²²) ≈ 1 + 213γ.

This must hold together with γ = 0.6375 − 1.1375 p/M and p = kT ln S/Ω_Si. The solution is

S ≈ 98, p ≈ 4.2 GPa, γ ≈ 0.45.

The ejection rate at the mid-plane has been used throughout the wafer, so this is an estimate. Silicon is also elastically anisotropic. Replacing μ by 51 or 80 GPa, roughly its softest and stiffest shear moduli, gives γ = 0.44 or 0.46. The misfit p/M is about 16%, which stretches first-order elasticity: with finite strain and a pressure derivative of K between −5 and +4, γ lies between about 0.43 and 0.49, so its second decimal is not firm. The steady state is a fair assumption: even if S were 98 everywhere, the dissolved interstitials would amount to about 0.5% of those ejected.

**Can the oxygen pay for this?**

Let C be the dissolved oxygen concentration and C_sol its solubility beside a large, stress-free oxide at S = 1. The free energy released per precipitating oxygen atom is kT ln(C/C_sol). With the rough value C_sol = 1.5×10¹⁷ cm⁻³ it is

0.1140 × ln(7/1.5) = 0.176 eV at the start,

0.1140 × ln(3/1.5) = 0.079 eV at the end.

Against this stands F/2, the elastic and ejection cost per oxygen. Without any ejection Ω_h = Ω_Si, and

E_el/2 = 26.05 × 25.5²/(4 × 45.5) GPa Å³ ≈ 0.58 eV.

The misfit is then 56% of the oxide volume, well outside linear elasticity, so this figure is only a rough guide. It is more than three times the initial driving energy, which suggests, without proving it, that a spherical particle cannot afford to grow without volume relief here.

With the faces as sole sinks, the elastic part is Ω_ox p²/(4M) ≈ 0.05 eV and the ejection part is γ kT ln S ≈ 0.24 eV. Their sum, 0.285 eV, also exceeds the initial 0.176 eV. The precipitate cannot escape by choosing another γ, because the equilibrium γ already minimizes the cost at this S. For spherical precipitates in this model the assumed rate therefore cannot be sustained at the mid-plane. Precipitation there may be slower, which lowers S, or sinks may exist inside the crystal. The particle may also grow as a thin plate. If the oxide relaxes its shear stress, a plate with an axis ratio of 0.05 has M ≈ 6 GPa, and the elastic cost without any ejection drops to about 0.13 eV per oxygen, below the initial driving energy; with unrelaxed shear M stays near 21 GPa and little is gained. The oxide may also change to a denser form that needs less room, or the silicon around the precipitate may yield. The last two possibilities lie outside the elastic model. At 4.2 GPa the silicon beside the sphere carries a shear stress of 3p/4 ≈ 3.1 GPa, and a precipitate under such pressure can relieve it by punching out dislocation loops, which carry silicon away without releasing single interstitials. The values found for the faces alone therefore describe spherical precipitates, silicon that does not yield and an oxide that does not change to a denser form.

**Sinks inside the crystal**

One such sink is an extrinsic stacking fault, an extra double layer of atoms inserted parallel to a {111} plane. The cubic cell of edge a holds eight atoms, and the double layers are a/√3 apart. The number of atoms stored per area is the atomic density times this spacing:

n_f = (8/a³)(a/√3) = 8/(√3 a²).

For 20 Å³ per atom, a³ = 160 Å³ and n_f = 1.567×10¹⁵ cm⁻². Counting the atoms of one double layer in a disc of radius 100 Å gave 1.564×10¹⁵ cm⁻².

If each precipitate feeds one circular fault, that fault takes up 2.55×10¹⁷/(2×10¹⁰) = 1.275×10⁷ atoms. Its radius is

√[1.275×10⁷/(π × 1.567×10¹⁵ cm⁻²)] = 5.1×10⁻⁵ cm ≈ 0.51 µm,

about ten times the radius of the precipitate.

A rough fault energy of 0.06 J/m², divided by n_f, costs 0.024 eV per stored atom. If the interstitials are in local equilibrium with the fault, kT ln S equals this cost, so S = exp(0.024/0.114) ≈ 1.2. The pressure is then about 0.19 GPa, and

γ = 0.6375 − 1.1375 × 0.19/26.05 ≈ 0.63.

The total cost is 0.015 eV per oxygen, below the driving energy even at the end of the anneal. This estimate omits the line energy of the fault's edge, the difficulty of nucleating the fault and the supersaturation needed to drive diffusion towards it. Each of these raises S and lowers γ. At the final sizes and the mean rate, line energy and diffusion together raise S at the precipitate to roughly 1.5, which gives γ ≈ 0.62 and a cost of about 0.03 eV per oxygen. The line energy matters most for small loops.

**How firm is the second decimal?**

Interface energy also favours a smaller cavity. A sphere has dA/dV = 2/r, where A is its area and r its radius, so an interface energy σ adds 2σ/r to the equilibrium pressure. For σ = 0.5 J/m² and r = 47.7 nm this is 21 MPa, which lowers γ by less than 0.001. The effect grows as 1/r and matters more in the early stages.

Vacancies already present in the wafer change the total little. If a rough, generous 10¹⁴ per cm³ were absorbed, they would replace 10¹⁴/(4×10¹⁷) = 0.00025 interstitials per oxygen. They can still matter for the first small fraction of the oxygen to precipitate. Vacancies emitted by sinks during the anneal are not included in this estimate. An extrinsic fault can also grow by taking atoms from neighbouring lattice sites and emitting vacancies. Each such vacancy that reaches a precipitate replaces one ejected interstitial, so γ_I falls while the sum γ_I + γ_V stays the same. Near S = 1 the two fluxes stand in the ratio of the products of diffusion coefficient and equilibrium concentration for interstitials and for vacancies. Rough values at 1050 °C put the vacancy product at 20 to 40% of the interstitial one, which lowers γ_I to roughly 0.45 to 0.55.

The input volumes matter more. An error δΩ_ox changes γ₀ by δΩ_ox/(2Ω_Si), so 1% of the oxide volume changes it by 0.011. The silicon lattice parameter gives 20.02 Å³ per atom, and a rough silica density of 2.20 g/cm³ gives 45.35 Å³ per unit. Together they yield γ₀ = 0.632. If the stated volumes refer to room temperature, silicon expands more than silica on heating. Rough linear coefficients of 4×10⁻⁶ and 0.5×10⁻⁶ K⁻¹ then give γ₀ = 0.625 at 1050 °C. The figure 0.64 is the correct rounding for the stated volumes; for the material, "a little over 0.6" is as much as these inputs support. A denser oxide of 2.27 g/cm³ would give 0.60 at room temperature and 0.59 at 1050 °C.

**Beside a real wafer**

The oxygen content, temperature and duration are of the kind used for Czochralski wafers, while the precipitate density is towards the high side. Real precipitates are often plates or faceted particles. Shape leaves the strain-free count unchanged but alters the elastic energy. The elastic constants are rough room-temperature values. For spherical particles without vacancies, faults close to the precipitates leave γ at about 0.62 to 0.63, while reliance on the wafer faces at the assumed rate would lower it to about 0.45, a state the oxygen cannot pay for. The strain-free value is thus a good estimate of the sum γ_I + γ_V when internal sinks are plentiful and keep S close to 1. The number of interstitials alone is smaller by the share that vacancies from those sinks supply. The remaining figures are in the numerical output.

Calculated quantities

```
Volumes: SiO2 unit 45.5, Si site 20.0 A^3
Lattice sites replaced per SiO2: 2.2750
Ejected Si per SiO2: 1.2750
Ejected Si per oxygen, gamma: 0.6375
Atom count gamma: sphere 0.6376, plate 0.6374
Si site volume from lattice parameter: 20.024 A^3
SiO2 volume from rough density 2.20 g/cm3: 45.35 A^3
Gamma from those two volumes: 0.6324
Temperature: 1323.15 K; kT: 0.1140 eV
Oxygen start, end: 7.00e+17, 3.00e+17 cm^-3
Rough oxygen solubility: 1.50e+17 cm^-3
Oxygen precipitated: 4.00e+17 cm^-3
Ejected interstitials: 2.550e+17 cm^-3
Precipitate density: 2.0e+10 cm^-3
SiO2 units per precipitate: 1.00e+07
Precipitate radius: 47.7 nm
Elastic K_ox, mu_Si: 37, 66 GPa (rough)
Misfit modulus: formula 26.048, finite element 26.048 GPa
Supersaturation 10: pressure 2.10 GPa
Supersaturation 10: gamma 0.5457
Anneal 16 h; wafer thickness 700 um
Rough self-diffusion coefficient: 4.0e-16 cm^2/s
Faces only: mid-plane S 97.7, numeric 97.7
Faces only: pressure 4.19 GPa, gamma 0.4547
Faces only, shear 51 and 80 GPa: 0.4402, 0.4635
Driving energy start, end: 0.176, 0.079 eV/O
Cost without ejection (linear estimate): 0.581 eV/O
Cost with faces only: 0.285 eV/O
Fault storage density: 1.567e+15 cm^-2
Fault storage density by count: 1.564e+15 cm^-2
Loop radius, one per precipitate: 0.509 um
Rough fault energy: 0.06 J/m^2
Fault energy per stored atom: 0.0239 eV
Fault sink: gamma 0.6291, cost 0.0151 eV/O
Interface energy 0.5 J/m^2: pressure 21.0 MPa
Interface shift of gamma: -0.00092
Thermal expansion: gamma at anneal 0.6253
Rough absorbed vacancies: 1.0e+14 cm^-3
Vacancy shift of gamma: -0.00025
Rough equilibrium interstitials: 1.0e+13 cm^-3
Dissolved/ejected at faces-only S: 0.00537
```
